# Solution key: photon heat flow between two resistors

**Question.** Two AuPd islands are joined into a loop by two aluminium lines. The islands are modelled as frequency-independent resistors with assumed resistances $R_1=$ 200 Ω and $R_2=$ 300 Ω, and the lines as having zero impedance. The loop is a lumped circuit. The islands are held at $T_1=$ 0.105 K and $T_2=$ 0.095 K, with mean $T=$ 0.100 K. Find the heat flow $P$ carried by the circuit's electromagnetic noise, positive from island 1 to island 2.

## Wrong attempt

*This attempt is wrong, and so is its answer.*

Each resistor has a noise voltage of spectral density
$$S_i=2R_i\hbar\omega\coth\frac{\hbar\omega}{2k_BT_i}.$$
Each source heats the other resistor, and $S_i$ is even in $\omega$, so
$$P=\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,\frac{R_2S_1-R_1S_2}{(R_1+R_2)^2}
=\frac{4R_1R_2}{(R_1+R_2)^2}\,\frac{\pi k_B^2}{6\hbar}\,(T_1^2-T_2^2).$$
Wrong answer: $P=$ 1.82 × 10⁻¹⁵ W.

## Symptom

Connect one resistor $R$ at temperature $T$ to a capacitor $C$. In the classical limit $\hbar\to0$, $S\to4k_BTR$, and the same integration range gives
$$\langle V_C^2\rangle=\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,\frac{4k_BTR}{1+\omega^2R^2C^2}=\frac{2k_BT}{C}.$$
The stored energy $C\langle V_C^2\rangle/2$ is then $k_BT$, whereas equipartition requires $k_BT/2$.

## Faulty line

The fault is the integral for $P$. The density $S_i$ is one-sided: it already contains the noise at $-\omega$ and belongs with $\int_0^\infty$. Integrating it over both signs counts each frequency twice.

## Mended derivation

Use two-sided, symmetrised densities throughout, with $\langle V_i^2\rangle=\int_{-\infty}^{\infty}S_i\,d\omega/2\pi$. For general impedances $Z_i$,
$$S_i=\mathrm{Re}Z_i\,\hbar\omega\coth\frac{\hbar\omega}{2k_BT_i}.$$

Let the lines be lossless, so that $\mathrm{Re}Z=\mathrm{Re}Z_1+\mathrm{Re}Z_2$ for the total loop impedance $Z$. The current amplitude is $I=(V_1+V_2)/Z$, with uncorrelated sources. Island 2 gains the heat dissipated in it minus the work done by its own source. Per unit $d\omega/2\pi$ this is
$$\mathrm{Re}Z_2\frac{S_1+S_2}{|Z|^2}-S_2\,\mathrm{Re}\frac1Z=\frac{\mathrm{Re}Z_2\,S_1-\mathrm{Re}Z_1\,S_2}{|Z|^2}.$$

For $\omega>0$, $\coth(\hbar\omega/2k_BT_i)=1+2n_i$ with $n_i=1/(e^{\hbar\omega/k_BT_i}-1)$. The zero-point terms "1" cancel in the difference and carry no heat. The integrand is even, so folding it onto $\omega>0$ gives
$$P=\frac1{2\pi}\int_0^\infty\hbar\omega\,\mathcal T(\omega)\,(n_1-n_2)\,d\omega,\qquad \mathcal T=\frac{4\,\mathrm{Re}Z_1\,\mathrm{Re}Z_2}{|Z|^2}.$$

Since $|Z|^2\ge(\mathrm{Re}Z_1+\mathrm{Re}Z_2)^2\ge4\,\mathrm{Re}Z_1\,\mathrm{Re}Z_2$, it follows that $\mathcal T\le1$.

For pure resistors $\mathcal T$ is constant. With $\int_0^\infty x\,dx/(e^x-1)=\pi^2/6$,
$$P=\frac{4R_1R_2}{(R_1+R_2)^2}\,\frac{\pi k_B^2}{12\hbar}\,(T_1^2-T_2^2).$$

Because $T_1^2-T_2^2=2T(T_1-T_2)$, this is $P=G\,(T_1-T_2)$ with
$$G=\frac{4R_1R_2}{(R_1+R_2)^2}\,g_0,\qquad g_0=\frac{\pi k_B^2T}{6\hbar}=\frac{\pi^2k_B^2T}{3h}.$$
Matched resistors, $R_1=R_2$, give $G=g_0$.

## Size of the error

| Quantity | Correct | Wrong attempt |
|---|---|---|
| $G/g_0$ | 0.960 | 1.92 |
| $G$ (W/K) | 9.09 × 10⁻¹⁴ | 1.82 × 10⁻¹³ |
| $P$ (W) | 9.09 × 10⁻¹⁶ | 1.82 × 10⁻¹⁵ |

The wrong attempt overstates the model's heat flow by 9.09 × 10⁻¹⁶ W, a factor of 2. Its conductance also exceeds $g_0$, which $\mathcal T\le1$ forbids.